# Direct flux from a cylindrical effusion crucible and its cutoff angle

## Problem

An upright, straight-walled cylindrical crucible in a molecular-beam epitaxy chamber has inner radius \(R=1\) cm. It holds a melt whose flat surface lies \(L=5\) cm below the lip. Call an atom direct if it travels from the melt out through the lip without touching the wall or colliding with another atom. Let \(\theta\) be the angle between its direction of travel and the crucible axis.

(a) Show that no direct atom leaves at an angle beyond 21.8 degrees, to the rounding of that figure, and that no smaller limit would hold.

(b) At a given \(\theta\), what fraction of the melt surface can send direct atoms out? How does the direct flux behave near the limit?

(c) The melt evaporates according to the cosine law. What share of all evaporated atoms leaves directly?

(d) A substrate plane lies \(D=15\) cm above the lip. How far from the axis can direct atoms land on it?

(e) The melt is gallium at roughly 1200 K, with a vapour pressure of roughly \(1\times10^{-3}\) Torr, used to grow GaAs. Find the growth rate at the wafer centre due to direct atoms. Then judge how wall re-emission, gas collisions and a tilt of the crucible by 30 degrees affect the picture.

## Solution

### (a) The limiting angle

Between collisions an atom moves in a straight line. Gravity can be ignored: at several hundred metres per second, an atom crosses 5 cm in about \(10^{-4}\) s and falls by less than a micrometre.

Let the atom start at melt point \(\mathbf m\) and cross the lip plane at \(\mathbf p\), where both vectors are measured from the axis and perpendicular to it. It rises by \(L\) while moving sideways by \(|\mathbf p-\mathbf m|\), so
\[
\tan\theta=\frac{|\mathbf p-\mathbf m|}{L}.
\]
Both points lie in discs of radius \(R\). The triangle inequality then gives
\[
|\mathbf p-\mathbf m|\le|\mathbf p|+|\mathbf m|\le 2R,
\qquad\text{so}\qquad
\tan\theta\le\frac{2R}{L}.
\]
The argument does not require the path to cross the axis, so it covers skew paths too. For the given crucible,
\[
\tan\theta_m=\frac{2\times1}{5}=0.400,\qquad \theta_m=21.801^\circ\approx21.8^\circ .
\]

No smaller limit holds. The line from one edge of the melt to the diametrically opposite edge of the lip has slope \(2R/L\), and lines starting just inside that edge come as close to this slope as desired. The wall does not block them, because a cylinder is convex: a straight segment whose two ends lie inside it lies inside along its whole length. For the same reason, an atom that clears the lip on a straight path has not touched the wall. Collisions between atoms are neglected from here on, until part (e) estimates their effect. Clearing the lip is then the only condition a direct atom has to meet.

The limit depends on the fill level. If the melt sinks to 8 cm below the lip, \(\tan\theta_m=2/8\) and the limit falls to 14.0 degrees.

### (b) The open fraction of the melt

Fix a direction at angle \(\theta\). Every atom travelling that way is displaced sideways by the same distance \(d=L\tan\theta\) on its way to the lip plane. The melt disc therefore arrives there as a disc of radius \(R\) displaced by \(d\), and the part that overlaps the lip opening gets out.

The overlap of two such discs consists of two equal circular segments, each cut off by a chord at distance \(d/2\) from a centre. Define
\[
x=\frac{d}{2R}=\frac{L\tan\theta}{2R},\qquad \beta=\arccos x ,
\]
where \(\beta\) is half the angle that the chord subtends at the centre. One segment is a sector of area \(R^2\beta\) minus a triangle of area \(R^2\sin\beta\cos\beta\). Doubling this and dividing by the melt area \(\pi R^2\) gives the open fraction
\[
W=\frac{2}{\pi}\left(\arccos x-x\sqrt{1-x^2}\right)\quad(x\le1),
\]
and \(W=0\) for \(x>1\). The condition \(x=1\) is the limit found in (a).

At 0, 5, 10, 15 and 20 degrees, \(W\) is 1.000, 0.724, 0.457, 0.216 and 0.032. The direct beam is thus already cut to less than half at 10 degrees. To see how it ends, differentiate:
\[
\frac{dW}{dx}=\frac{2}{\pi}\left[-\frac{1}{\sqrt{1-x^2}}-\frac{1-2x^2}{\sqrt{1-x^2}}\right]
=-\frac{4}{\pi}\sqrt{1-x^2}.
\]
At \(x=1\) both \(W\) and its slope vanish. The direct intensity, which is proportional to \(W\cos\theta\), therefore fades to zero at \(\theta_m\) instead of stopping with a step. Near the limit the slope is about \(-\frac4\pi\sqrt{2(1-x)}\), so \(W\approx\frac{8\sqrt2}{3\pi}(1-x)^{3/2}\).

### (c) The share that leaves directly

Under the cosine law, the fraction of atoms emitted into solid angle \(d\Omega\) is \(\cos\theta\,d\Omega/\pi\). Integrating over azimuth replaces \(d\Omega\) by \(2\pi\sin\theta\,d\theta\), so the fraction emitted between \(\theta\) and \(\theta+d\theta\) is
\[
2\sin\theta\cos\theta\,d\theta=d(\sin^2\theta).
\]
Of these atoms a fraction \(W\) gets out. Integrate by parts:
\[
F=\int_0^{\theta_m}W\,d(\sin^2\theta)
=\Big[W\sin^2\theta\Big]_0^{\theta_m}-\int\sin^2\theta\,dW .
\]
The bracket is zero, since \(\sin\theta=0\) at the lower end and \(W=0\) at the upper. Write \(k=2R/L=\tan\theta_m\). Then \(\tan\theta=kx\) and \(\sin^2\theta=k^2x^2/(1+k^2x^2)\), so
\[
F=\frac4\pi\int_0^1\frac{k^2x^2}{1+k^2x^2}\sqrt{1-x^2}\,dx
=\frac4\pi\left(\frac\pi4-J\right),\qquad
J=\int_0^1\frac{\sqrt{1-x^2}}{1+k^2x^2}\,dx .
\]
Here the fraction was written as \(1-1/(1+k^2x^2)\), and \(\pi/4\) is the area of a quarter of the unit disc.

For \(J\), put \(x=\sin\psi\) and use \(k^2\cos^2\psi=(1+k^2)-(1+k^2\sin^2\psi)\):
\[
J=\frac1{k^2}\left[(1+k^2)\int_0^{\pi/2}\frac{d\psi}{1+k^2\sin^2\psi}-\frac\pi2\right].
\]
With \(u=\tan\psi\), the remaining integral is
\[
\int_0^\infty\frac{du}{1+(1+k^2)u^2}=\frac{\pi}{2\sqrt{1+k^2}} .
\]
Let \(s=\sqrt{1+k^2}=1/\cos\theta_m\), so that \(k^2=(s-1)(s+1)\). Then
\[
J=\frac{\pi}{2}\,\frac{s-1}{k^2}=\frac{\pi}{2(s+1)},
\]
\[
F=1-\frac{2}{s+1}=\frac{s-1}{s+1}
=\frac{1-\cos\theta_m}{1+\cos\theta_m}=\tan^2\frac{\theta_m}{2}.
\]
For this crucible \(F=\tan^2(10.90^\circ)=0.0371\), or 3.71 percent.

Two limits agree with expectation. A melt level with the lip has \(\theta_m\to90^\circ\) and \(F\to1\): everything leaves. For a deep melt, \(\theta_m\approx2R/L\) and \(F\approx R^2/L^2\), which is the lip area \(\pi R^2\) times the forward intensity \(1/(\pi L^2)\).

### (d) Reach on the substrate plane

Beyond the lip the atom keeps its slope. Over the further height \(D\) it moves sideways by \((D/L)(\mathbf p-\mathbf m)\), and it lands at
\[
\mathbf q=\mathbf p+\frac DL(\mathbf p-\mathbf m),\qquad
|\mathbf q|\le R+\frac{2RD}{L}=1+\frac{2\times1\times15}{5}=7\ \text{cm}.
\]
The extreme path of part (a) attains this bound. Seen from the centre of the lip, the landing point lies at \(\arctan(7/15)=25.0^\circ\) from the axis. This does not contradict (a): the atom left from the edge of the lip, not its centre, and its direction of travel is still 21.8 degrees. The limit applies to directions. The tangent of the position angle is \(R/D+2R/L=\tan\theta_m\,(1+L/2D)\), which approaches \(\tan\theta_m\) when \(D\) is much larger than \(L\).

The beam weakens well inside this radius. A point at distance \(r\) from the axis sees the melt through the lip as a disc of radius \(RD/(L+D)=0.75\) cm, centred \(rL/(L+D)=r/4\) from the axis. At the wafer centre this disc fits inside the opening, so the whole melt is visible. At the edge of a wafer of radius 2.5 cm the centre is shifted by 0.625 cm, part of the disc falls outside the opening, and 73 percent of the melt is seen.

### (e) The gallium cell

**Growth rate.** In equilibrium with its vapour, a melt on which every arriving atom condenses evaporates as many atoms as strike it. A vapour of density \(n=p/kT\) (here \(k\) is Boltzmann's constant) strikes a surface at the rate \(n\sqrt{kT/2\pi m}\), so the evaporation flux is
\[
\Gamma=\frac{p}{\sqrt{2\pi mkT}}\approx1.2\times10^{17}\ \text{cm}^{-2}\,\text{s}^{-1}.
\]
The wafer centre is \(H=L+D=20\) cm above the melt. A melt ring of radius \(\rho\) lies at distance \(\sqrt{\rho^2+H^2}\) from it. One cosine, \(H/\sqrt{\rho^2+H^2}\), comes from emission and an equal one from oblique arrival. Hence the arriving flux is
\[
\Gamma\int_0^R\frac{H^2\,2\pi\rho\,d\rho}{\pi(\rho^2+H^2)^2}
=\Gamma H^2\left[\frac1{H^2}-\frac1{R^2+H^2}\right]
=\Gamma\frac{R^2}{R^2+H^2}.
\]
The factor is \(1/401=2.494\times10^{-3}\), giving \(3.0\times10^{14}\) atoms per cm² and second. A GaAs(001) layer has two Ga sites per square of side roughly 0.57 nm, or roughly \(6\times10^{14}\) per cm². If every arriving Ga atom sticks and gas collisions are neglected, direct atoms alone give roughly 0.5 monolayers per second.

**Wall re-emission.** Gallium that hits a hot crucible wall can leave it again in a new direction. Take the wall as diffuse and lossless, let atoms that return to the melt condense, and ignore gas collisions. Solving this model numerically gives a total escape probability of 31.1 percent, against 3.71 percent for direct escape. Direct atoms are thus 12 percent of those that emerge, and roughly 73 percent of the emerging atoms travel beyond 21.8 degrees. The cutoff is a property of the direct flux alone, and the crucible does not confine its whole output to that cone. Shutters and chamber walls well outside the cone must still be expected to collect gallium. Part of the crucible wall is also visible from the wafer centre through the lip, so re-emitted atoms add to the growth there. In this model the direct rate found above is therefore a lower bound on the total rate.

**Gas collisions.** The relative velocity of two atoms has twice the variance of a single velocity, so the mean relative speed is \(\sqrt2\) times the mean speed. The mean free path is therefore
\[
\lambda=\frac{kT}{\sqrt2\,\pi d_c^2\,p}\approx17\ \text{cm}
\]
for a rough collision diameter \(d_c=0.4\) nm. For an atom on a single straight flight, the scattered share over the 5 cm from melt to lip is \(1-e^{-5/17}\approx25\) percent. For this diameter it is a high estimate, because it assumes saturated vapour all the way to the lip, whereas the vapour thins out towards the opening. A larger diameter would raise the share, since \(\lambda\) varies as \(1/d_c^2\). For the direct flux collisions are thus a correction, but not a negligible one at this pressure. Atoms re-emitted from the wall travel further: in the wall model the emerging atoms cover about 14 cm inside the crucible on average, and roughly 30 percent of them would collide at least once even with the thinning included. The collisionless wall figures above are therefore only approximate for this cell. Scattered atoms may also leave beyond the limit. Collisions between the lip and the wafer are not included in this estimate.

**Tilt and taper.** Effusion cells are often mounted at an angle, while the melt stays horizontal apart from its meniscus, which is neglected here. The capillary length of liquid gallium is roughly 0.35 cm, not small against \(R\), and the limiting path starts at the melt edge. For a melt that does not wet the wall, with a contact angle between 110 and 150 degrees, the edge drops by 0.1 to 0.3 cm and the upright limit falls by roughly 0.3 to 1.3 degrees, so the angles below are those of an ideal flat melt. Let \(L\) be the melt depth on the crucible axis and \(\varphi\) the tilt. At distance \(X\) from the axis towards the shallow side, the depth measured along the axis is \(L-X\tan\varphi\). The sideways distance is at most \(2R\) and the depth at least \(L-R\tan\varphi\). Both extremes occur together for a path from the shallowest melt edge to the opposite lip edge, so
\[
\tan\theta_m=\frac{2R}{L-R\tan\varphi}=\frac{2}{5-0.577}=0.452,\qquad\theta_m=24.3^\circ,
\]
measured from the crucible axis and valid for \(R\tan\varphi<L\). A tilt of 30 degrees thus raises the largest angle by 2.5 degrees. This applies to atoms travelling away from the shallow side. For those travelling straight towards it, the longest path starts at the deepest melt edge, and the limit falls to \(\arctan(2/5.577)=19.7^\circ\).

Many real crucibles are also tapered. For an upright cone with melt radius \(R_1\) and lip radius \(R_2\), the triangle inequality of part (a) gives \(\tan\theta_m=(R_1+R_2)/L\), so a wider lip widens the direct beam at fixed melt radius and depth.

The numerical output below lists the main values used here, some with more digits than the text quotes.

## Table of computed values

```
crucible radius R = 1.0 cm
melt depth below lip L = 5.0 cm
limit slope 2R/L = 0.400
limit angle = 21.801 degrees
open fraction of melt at 0 degrees = 1.000
open fraction of melt at 5 degrees = 0.724
open fraction of melt at 10 degrees = 0.457
open fraction of melt at 15 degrees = 0.216
open fraction of melt at 20 degrees = 0.032
direct share of evaporated atoms = 3.71 percent
lip to substrate D = 15.0 cm
melt to substrate H = 20.0 cm
largest radius reached directly on substrate plane = 7.00 cm
position angle of that radius from lip centre = 25.0 degrees
wafer radius = 2.5 cm
part of melt seen from wafer edge = 73 percent
limit angle at melt depth 8.0 cm = 14.0 degrees
Ga temperature (rough) = 1200 K
Ga vapour pressure (rough) = 1.0e-03 Torr
Ga atomic mass = 69.72 u
GaAs lattice constant (rough) = 0.565 nm
evaporation flux at melt = 1.21e+17 atoms/(cm2 s)
on-axis geometric factor = 2.494e-03
direct flux at wafer centre = 3.03e+14 atoms/(cm2 s)
Ga site density of GaAs(001) = 6.27e+14 per cm2
growth rate from direct flux = 0.48 monolayers/s
total escape probability with walls = 31.1 percent
direct part of emerging atoms = 12 percent
emerging atoms beyond limit angle = 73 percent
collision diameter (rough) = 0.4 nm
mean free path in saturated vapour = 17 cm
scattered within depth L, high estimate = 25 percent
crucible tilt = 30 degrees
limit angle with tilt = 24.3 degrees
```
